# How acceptors segregated during sintering weaken a later grain-boundary barrier: verification in Python

```python
# Result under test: acceptors that gathered at a positive grain-boundary core
# during sintering, and were then frozen in, lower the later space-charge
# potential compared with a uniform frozen acceptor background.
# Symbols: Q core charge per side, N bulk acceptor density (charge -e),
# N/2 bulk vacancy density (charge +2e), v = e*phi/(k*T), x distance in nm,
# ell = sqrt(eps*k*T/(e^2 N)) in nm, q = Q/(e N ell), n(x) = acceptors/N.
import numpy as np
from scipy.constants import e, k, epsilon_0
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

x = 120.0 * np.linspace(0.0, 1.0, 2001)**2
h = np.diff(x)
cell = np.zeros_like(x)
cell[:-1] += h / 2
cell[1:] += h / 2
ones = np.ones_like(x)


def solve(ell, q=0.0, frozen=None, v0=None, bulk=1.0):
    """Finite-volume Newton solution; frozen=None means mobile acceptors.
    The core has given charge q, or given potential v0."""
    v = np.zeros_like(x)
    if v0 is not None:
        v[0] = v0
    for _ in range(300):
        vac = bulk * np.exp(-2 * v)
        acc = np.exp(v) if frozen is None else frozen
        dacc = acc if frozen is None else 0.0
        flux = np.diff(v) / h
        res = -cell * (acc - vac) / ell**2
        res[:-1] += flux
        res[1:] -= flux
        res[0] += q / ell
        ab = np.zeros((3, x.size))
        ab[0, 1:] = 1 / h
        ab[2, :-1] = 1 / h
        ab[1] = -cell * (dacc + 2 * vac) / ell**2
        ab[1, :-1] -= 1 / h
        ab[1, 1:] -= 1 / h
        ab[1, -1], ab[2, -2], res[-1] = 1.0, 0.0, 0.0
        if v0 is not None:
            ab[1, 0], ab[0, 1], res[0] = 1.0, 0.0, 0.0
        step = solve_banded((1, 1), ab, -res)
        size = np.max(np.abs(step))
        v = v + step * (min(1.0, 1.0 / max(size, 1e-30))
                        if frozen is None else 1.0)
        if size < 1e-8:
            return v
    raise RuntimeError("Newton iteration did not converge")


def contact_enrichment(q):
    return brentq(lambda y: (y - 1) * np.sqrt(2 * y + 1) / y - q, 1e-6, 1e6)


def s_profile(pos, q, ell):
    """Closed form of sqrt(2n+1) for acceptors equilibrated at a core."""
    s0 = np.sqrt(2 * contact_enrichment(q) + 1)
    r3 = np.sqrt(3.0)
    if q > 0:
        return r3 / np.tanh(np.arctanh(r3 / s0) + r3 * pos / (2 * ell))
    return r3 * np.tanh(np.arctanh(s0 / r3) + r3 * pos / (2 * ell))


def enrichment(pos, q, ell):
    if q == 0:
        return np.ones_like(pos)
    return (s_profile(pos, q, ell)**2 - 1) / 2


def uniform_barrier(q):
    return brentq(lambda v: v - q**2 / 2 - (1 - np.exp(-2 * v)) / 2,
                  q**2 / 2 + 1e-9, q**2 / 2 + 0.5 + 1e-9)


def excess_length(v, z):
    """Excess resistance of both sides as nm of bulk, carrier charge z*e."""
    return 2 * trapezoid(np.exp(z * v) - 1, x)


# ---- inputs: rough typical values for acceptor-doped SrTiO3 ----
N_cm3, Q_uC = 3e19, 7.0
T_sinter, T_use = 1650.0, 600.0
er_sinter, er_use = 55.0, 160.0
grain_nm, lattice_nm = 1000.0, 0.39
beta = 7e9          # rough cubic term of E(P), V m^5/C^3
N, Q = N_cm3 * 1e6, Q_uC * 0.01
eps_s, eps_u = er_sinter * epsilon_0, er_use * epsilon_0
kT_s, kT_u = k * T_sinter / e, k * T_use / e      # volts
ell_s = 1e9 * np.sqrt(eps_s * kT_s / (e * N))
ell_u = 1e9 * np.sqrt(eps_u * kT_u / (e * N))
sheet = 1e9 * Q / (e * N)                         # nm of bare bulk acceptors
q_s, q_u = sheet / ell_s, sheet / ell_u

# ---- sintering profile: closed form against numerical equilibrium ----
for ratio in (-0.5, 0.5, 1.0):
    v_num = solve(ell_s, ratio * q_s)
    assert np.allclose(np.exp(v_num), enrichment(x, ratio * q_s, ell_s),
                       rtol=2e-3)
n_seg = enrichment(x, q_s, ell_s)
y0 = contact_enrichment(q_s)
s0 = np.sqrt(2 * y0 + 1)
excess = ell_s * (s0 - np.sqrt(3))
assert abs(trapezoid(n_seg - 1, x) / excess - 1) < 2e-3

# ---- barriers when cooling keeps eps*T and Q: logarithm against square ----
table = []
for q in (0.1, 1.0, 3.0, 6.0):
    n_q = enrichment(x, q, ell_u)
    v_q = solve(ell_u, q, n_q)
    assert np.max(np.abs(v_q - np.log(n_q))) < 2e-3
    v_flat = solve(ell_u, q, ones)[0]
    assert abs(v_flat / uniform_barrier(q) - 1) < 2e-3
    table.append((q, v_flat, v_q[0]))
assert abs(table[0][2] / table[0][1] - np.sqrt(2 / 3)) < 0.02
assert abs(table[-1][2] - np.log(6.0**2 / 2 + 1.5)) < 0.02

# ---- worked example at fixed core charge ----
v_uni = solve(ell_u, q_u, ones)
v_seg = solve(ell_u, q_u, n_seg)
centroids = []
for v, n in ((v_uni, ones), (v_seg, n_seg)):
    rho = n - np.exp(-2 * v)
    centroid = trapezoid(x * rho, x) / trapezoid(rho, x)
    assert abs(Q * centroid * 1e-9 / eps_u / (v[0] * kT_u) - 1) < 3e-3
    centroids.append(centroid)

# depletion formula for the segregated profile, with its edge correction
w = brentq(lambda t: t + ell_s * (s0 - s_profile(t, q_s, ell_s)) - sheet,
           0.0, sheet)
s_w = s_profile(w, q_s, ell_s)
z0 = np.arctanh(np.sqrt(3) / s0)
zw = z0 + np.sqrt(3) * w / (2 * ell_s)
moment = (w**2 / 2 - ell_s * w * s_w
          + 2 * ell_s**2 * np.log(np.sinh(zw) / np.sinh(z0)))
moment_quad = quad(lambda t: t * enrichment(t, q_s, ell_s), 0, w)[0]
assert abs(moment / moment_quad - 1) < 1e-7
phi_dep = e * N * moment * 1e-18 / eps_u
n_w = (s_w**2 - 1) / 2
phi_corr = phi_dep + kT_u / 2 * (1 - np.log(n_w))
assert abs(phi_corr - v_seg[0] * kT_u) < 0.2 * kT_u

# ---- comparison statement on many enriched profiles ----
rng = np.random.default_rng(4)
worst = -np.inf
trials = 30
for _ in range(trials):
    amp, mid, wid = rng.uniform([0.1, 0, 1], [8, 20, 6])
    n_try = 1 + amp * np.exp(-((x - mid) / wid)**2)
    d_charge = solve(ell_u, q_u, n_try) - v_uni
    d_height = solve(ell_u, frozen=n_try, v0=v_uni[0]) - v_uni
    worst = max(worst, d_charge.max(), d_height.max())
    assert d_charge[0] < 0
assert worst < 1e-6

# ---- pinned height ----
v_pin = solve(ell_u, frozen=n_seg, v0=v_uni[0])
q_pin = trapezoid(n_seg - np.exp(-2 * v_pin), x) / ell_u
R_uni, R_seg, R_pin = (excess_length(v, 2) for v in (v_uni, v_seg, v_pin))
H_uni, H_seg, H_pin = (excess_length(v, 1) for v in (v_uni, v_seg, v_pin))
assert R_seg < R_pin < R_uni and H_seg < H_pin < H_uni
assert abs((R_uni / R_pin) / (q_pin / q_u) - 1) < 0.15

# ---- core with a finite number of vacancy sites ----
core_rows = []
for fill in (0.9, 0.5):
    q_full = q_u / fill
    v_half = v_uni[0] + 0.5 * np.log(fill / (1 - fill))

    def mismatch(q):
        v_core = solve(ell_u, q, n_seg)[0]
        return q - q_full / (1 + np.exp(2 * (v_core - v_half)))

    q_core = brentq(mismatch, q_u, 1.001 * q_full, xtol=1e-7)
    v_core = solve(ell_u, q_core, n_seg)[0]
    assert v_seg[0] < v_core < v_uni[0]
    core_rows.append((fill, v_core * kT_u, Q_uC * q_core / q_u))

# ---- effect of the core charge during sintering, including its sign ----
scan = []
for ratio in (-0.5, 0.0, 0.5, 1.0):
    n_r = enrichment(x, ratio * q_s, ell_s)
    scan.append((ratio * Q_uC, solve(ell_u, q_u, n_r)[0] * kT_u))
assert all(a[1] > b[1] for a, b in zip(scan, scan[1:]))

# ---- same dopant total spread through cubic grains ----
mean_n = 1 + 6 * excess / grain_nm
phi_spread = solve(ell_u, q_u, mean_n * ones, bulk=mean_n)[0] * kT_u
assert v_seg[0] * kT_u < phi_spread < v_uni[0] * kT_u

# ---- freeze-in with eps*T lower by 20 percent ----
c = np.sqrt(0.8)
phi_freeze = solve(ell_u, q_u, enrichment(x, q_s / c, ell_s * c))[0] * kT_u

# ---- neglected effects ----
site_density = 1 / (lattice_nm * 1e-9)**3
site_frac = N / site_density
Q_pin = Q * q_pin / q_u
bind_half = kT_u * np.log(1 / (1.5 * site_frac))
D_need = (w * 1e-7)**2 / (10 * 3600)
D_frozen = (w * 1e-7)**2 / (1e4 * 3600)

print(f"acceptor density N: {N_cm3:.1e} cm^-3")
print(f"core charge per side Q: {Q_uC:.1f} uC/cm2")
print(f"sintering: {T_sinter:.0f} K, rel. permittivity {er_sinter:.0f}")
print(f"use: {T_use:.0f} K, rel. permittivity {er_use:.0f}")
print(f"kT/e sintering, use: {kT_s:.4f}, {kT_u:.4f} V")
print(f"ell sintering, use: {ell_s:.3f}, {ell_u:.3f} nm")
print(f"q sintering, use: {q_s:.3f}, {q_u:.3f}")
print(f"contact enrichment y0: {y0:.2f}")
print(f"potential at core in sintering: {kT_s*np.log(y0):.3f} V")
print(f"acceptor excess per side / N: {excess:.2f} nm")
for pos in (1.0, 2.0, 5.0, 10.0):
    print(f"enrichment n at {pos:.0f} nm: {enrichment(pos, q_s, ell_s):.3f}")
print("constant eps*T: q, uniform v0, segregated v0 (units kT/e)")
for q, a, b in table:
    print(f"  {q:.1f}  {a:.3f}  {b:.3f}")
print(f"barrier, uniform: {v_uni[0]*kT_u:.4f} V")
print(f"barrier, segregated: {v_seg[0]*kT_u:.4f} V")
print(f"ratio uniform/segregated: {v_uni[0]/v_seg[0]:.2f}")
print(f"uniform depletion term: {Q**2/(2*eps_u*e*N):.4f} V")
print(f"segregated depletion term: {phi_dep:.4f} V")
print(f"  with edge correction: {phi_corr:.4f} V, n(w) {n_w:.3f}")
print(f"depletion width uniform, segregated: {sheet:.2f}, {w:.2f} nm")
print(f"charge centroid: {centroids[0]:.2f}, {centroids[1]:.2f} nm")
print("excess resistance as bulk thickness, both sides (nm):")
print(f"  vacancies uniform {R_uni:.3e}, segregated {R_seg:.3e}")
print(f"  vacancies segregated, pinned height {R_pin:.3e}")
print(f"  holes uniform {H_uni:.3e}, segregated {H_seg:.3e}")
print(f"  holes segregated, pinned height {H_pin:.3e}")
print(f"core charge at pinned height: {Q_pin*100:.2f} uC/cm2")
print(f"vacancy resistance ratio, pinned: {R_uni/R_pin:.2f}")
for fill, phi, charge in core_rows:
    print(f"core filling {fill:.1f}: {phi:.4f} V, {charge:.2f} uC/cm2")
for charge, phi in scan:
    print(f"sintering charge {charge:+.1f} uC/cm2: later {phi:.4f} V")
print(f"comparison trials: {trials}, largest v rise {worst:.1e}")
print(f"same dopant spread in {grain_nm:.0f} nm grains: {phi_spread:.4f} V")
print(f"grain dopant excess over bulk: {100*(mean_n-1):.1f} %")
print(f"barrier if freeze-in eps*T is 20% lower: {phi_freeze:.4f} V")
print(f"field at core in use: {Q/eps_u*1e-8:.3f} MV/cm")
print(f"nonlinear field share: {100*beta*Q**2*eps_u:.1f} %")
print(f"  at pinned height: {100*beta*Q_pin**2*eps_u:.1f} %")
print(f"acceptor site share bulk, core: {100*site_frac:.2f}, "
      f"{100*site_frac*y0:.2f} %")
print(f"acceptor spacing bulk, core: {1e9*N**(-1/3):.2f}, "
      f"{1e9*(N*y0)**(-1/3):.2f} nm")
print(f"bulk electrons for 10% screening: "
      f"{0.1*N_cm3*np.exp(-v_uni[0]):.1e} cm^-3")
print(f"binding energy trapping half the vacancies: {bind_half:.3f} eV")
print(f"cation D to cross w in 10 h: {D_need:.1e} cm2/s")
print(f"cation D to cross w in 10000 h: {D_frozen:.1e} cm2/s")
print("no test failed")
```

It prints:

```
acceptor density N: 3.0e+19 cm^-3
core charge per side Q: 7.0 uC/cm2
sintering: 1650 K, rel. permittivity 55
use: 600 K, rel. permittivity 160
kT/e sintering, use: 0.1422, 0.0517 V
ell sintering, use: 3.795, 3.904 nm
q sintering, use: 3.837, 3.731
contact enrichment y0: 8.86
potential at core in sintering: 0.310 V
acceptor excess per side / N: 9.84 nm
enrichment n at 1 nm: 4.065
enrichment n at 2 nm: 2.504
enrichment n at 5 nm: 1.287
enrichment n at 10 nm: 1.027
constant eps*T: q, uniform v0, segregated v0 (units kT/e)
  0.1  0.072  0.058
  1.0  0.921  0.618
  3.0  5.000  1.789
  6.0  18.500  2.970
barrier, uniform: 0.3857 V
barrier, segregated: 0.1076 V
ratio uniform/segregated: 3.58
uniform depletion term: 0.3598 V
segregated depletion term: 0.0881 V
  with edge correction: 0.1081 V, n(w) 1.253
depletion width uniform, segregated: 14.56, 5.25 nm
charge centroid: 7.80, 2.18 nm
excess resistance as bulk thickness, both sides (nm):
  vacancies uniform 3.279e+06, segregated 9.209e+01
  vacancies segregated, pinned height 2.230e+06
  holes uniform 3.963e+03, segregated 1.840e+01
  holes segregated, pinned height 2.887e+03
core charge at pinned height: 11.18 uC/cm2
vacancy resistance ratio, pinned: 1.47
core filling 0.9: 0.1427 V, 7.78 uC/cm2
core filling 0.5: 0.3538 V, 10.84 uC/cm2
sintering charge -3.5 uC/cm2: later 0.4492 V
sintering charge +0.0 uC/cm2: later 0.3857 V
sintering charge +3.5 uC/cm2: later 0.2442 V
sintering charge +7.0 uC/cm2: later 0.1076 V
comparison trials: 30, largest v rise 1.2e-12
same dopant spread in 1000 nm grains: 0.3656 V
grain dopant excess over bulk: 5.9 %
barrier if freeze-in eps*T is 20% lower: 0.0970 V
field at core in use: 0.494 MV/cm
nonlinear field share: 4.9 %
  at pinned height: 12.4 %
acceptor site share bulk, core: 0.18, 1.58 %
acceptor spacing bulk, core: 3.22, 1.56 nm
bulk electrons for 10% screening: 1.7e+15 cm^-3
binding energy trapping half the vacancies: 0.306 eV
cation D to cross w in 10 h: 7.7e-18 cm2/s
cation D to cross w in 10000 h: 7.7e-21 cm2/s
no test failed
```
